# Differential mixing of dielectrics: the Bruggeman–Hanai formula and its power laws

A dielectric layer filled with particles has an effective permittivity that depends on the host, the filler and the filler fraction. This tutorial derives that dependence by adding the filler in many small portions. The result is an implicit mixing formula, which becomes a power law when the permittivities of filler and host differ strongly. The last section applies it to a polymer layer filled with aluminium powder.

## 1. Premises and conventions

All permittivities $\varepsilon$ are relative, real and positive, and $\varepsilon_0$ is the vacuum permittivity. The host has permittivity $\varepsilon_1$, the filler has $\varepsilon_2\neq\varepsilon_1$, and the filler occupies the volume fraction $f$, with $0\le f<1$. The premises are:

1. The fields are static, and both materials respond linearly and isotropically.
2. The interfaces carry no free charge. Section 6 replaces this premise for metal particles.
3. The filler is added in portions. Each portion occupies a small share of the volume, and its particles are far apart compared with their size.
4. The particles of each portion are much larger than all those added before. They therefore see the existing mixture as a homogeneous medium of permittivity $\varepsilon$.
5. The particles are spheres, until Section 5 treats ellipsoids.

The effective permittivity is defined by the volume averages $\langle D\rangle=\varepsilon_0\varepsilon_{\rm eff}\langle E\rangle$.

## 2. One dilute portion of spheres

### The field inside a sphere

Place a sphere of radius $a$ and permittivity $\varepsilon_2$ in a medium of permittivity $\varepsilon$, with a uniform field $E_0$ far away. Let $r$ be the distance from the centre and $\theta$ the angle from the field direction. The potential obeys Laplace's equation in each region. A solution that is finite at the centre and has the required far field is

$$
\phi_{\rm in}=-A\,r\cos\theta,\qquad
\phi_{\rm out}=-E_0\,r\cos\theta+\frac{B\cos\theta}{r^2}.
$$

Continuity of the potential at $r=a$ gives

$$
A+\frac{B}{a^3}=E_0 .
$$

Continuity of the normal displacement gives

$$
\varepsilon_2A=\varepsilon\left(E_0+\frac{2B}{a^3}\right).
$$

Insert $B/a^3=E_0-A$ from the first condition into the second. This yields $\varepsilon_2A=\varepsilon(3E_0-2A)$, and hence

$$
E_{\rm in}=A=\frac{3\varepsilon}{\varepsilon_2+2\varepsilon}E_0,\qquad
\frac{B}{a^3}=\frac{\varepsilon_2-\varepsilon}{\varepsilon_2+2\varepsilon}E_0 .
$$

The internal field is uniform and parallel to the applied field.

### From one sphere to the average

Let the new spheres occupy a small share $\varphi$ of the volume. The displacement is $\varepsilon_0\varepsilon E$ outside them and $\varepsilon_0\varepsilon_2E$ inside. Averaging over the whole volume gives

$$
\langle D\rangle=\varepsilon_0\varepsilon\langle E\rangle
+\varepsilon_0\varphi(\varepsilon_2-\varepsilon)E_{\rm in}.
$$

The last term already contains the factor $\varphi$. To first order in $\varphi$, its internal field may therefore be calculated with $E_0=\langle E\rangle$. Dividing by $\varepsilon_0\langle E\rangle$ gives

$$
\varepsilon_{\rm eff}-\varepsilon
=3\varepsilon\,\frac{\varepsilon_2-\varepsilon}{\varepsilon_2+2\varepsilon}\,\varphi .
$$

## 3. The differential equation

The share $\varphi$ differs from the change in filler fraction, because making room for new filler displaces some old filler.

Take a volume $V$ of mixture with filler fraction $f$. Remove a small volume $v$ of this mixture and put pure filler in its place. The removed part contained the filler volume $fv$, so the filler volume grows by

$$
V\,df=v-fv=(1-f)v .
$$

The new particles occupy the share $\varphi=v/V$, and thus

$$
\varphi=\frac{df}{1-f}.
$$

By premise 4, the dilute result applies with the current mixture as the surrounding medium. In the limit of small portions it becomes

$$
d\varepsilon=3\varepsilon\,
\frac{\varepsilon_2-\varepsilon}{\varepsilon_2+2\varepsilon}\,
\frac{df}{1-f},\qquad \varepsilon(0)=\varepsilon_1 .
$$

The sign of $d\varepsilon$ is the sign of $\varepsilon_2-\varepsilon$. Each portion therefore moves the mixture towards the filler permittivity.

## 4. Integration and limiting laws

### The mixing formula

Separate the variables:

$$
\frac{\varepsilon_2+2\varepsilon}{3\varepsilon(\varepsilon_2-\varepsilon)}\,d\varepsilon
=\frac{df}{1-f}.
$$

Since $\varepsilon_2+2\varepsilon=(\varepsilon_2-\varepsilon)+3\varepsilon$, the left side splits into two simple terms:

$$
\left[\frac{1}{3\varepsilon}+\frac{1}{\varepsilon_2-\varepsilon}\right]d\varepsilon
=\frac{df}{1-f}.
$$

Integrate from $\varepsilon_1$ to $\varepsilon$ on the left and from $0$ to $f$ on the right:

$$
\frac13\ln\frac{\varepsilon}{\varepsilon_1}
-\ln\frac{\varepsilon_2-\varepsilon}{\varepsilon_2-\varepsilon_1}
=-\ln(1-f).
$$

Changing the sign and taking the exponential gives the Bruggeman–Hanai formula:

$$
\boxed{\;
\frac{\varepsilon_2-\varepsilon}{\varepsilon_2-\varepsilon_1}
\left(\frac{\varepsilon_1}{\varepsilon}\right)^{1/3}=1-f
\;}
$$

The formula selects one value of $\varepsilon$ between $\varepsilon_1$ and $\varepsilon_2$. To see this, call its left side $G(\varepsilon)$. Then

$$
\frac{d\ln G}{d\varepsilon}
=-\frac{\varepsilon_2+2\varepsilon}{3\varepsilon(\varepsilon_2-\varepsilon)} .
$$

This derivative keeps its sign between the two permittivities. As $\varepsilon$ moves from $\varepsilon_1$ to $\varepsilon_2$, $G$ falls steadily from 1 to 0, so it takes the value $1-f$ once. A numerical solver can use $\varepsilon_1$ and $\varepsilon_2$ as its brackets.

### Filler of very high permittivity

Solve the formula for the factor $\varepsilon/\varepsilon_1$:

$$
\varepsilon=\varepsilon_1(1-f)^{-3}
\left(\frac{\varepsilon_2-\varepsilon}{\varepsilon_2-\varepsilon_1}\right)^3 .
$$

For $\varepsilon_2>\varepsilon_1$ the last bracket is at most 1. Hence $\varepsilon$ cannot exceed $\varepsilon_\infty=\varepsilon_1(1-f)^{-3}$, a bound that does not depend on $\varepsilon_2$. At fixed $f$, the bracket therefore tends to 1 as $\varepsilon_2$ grows, and

$$
\boxed{\;\varepsilon\to\varepsilon_\infty=\varepsilon_1(1-f)^{-3}
\qquad(\varepsilon_2\gg\varepsilon)\;}
$$

The first correction follows by expanding the bracket in $1/\varepsilon_2$:

$$
\frac{\varepsilon_\infty-\varepsilon}{\varepsilon_\infty}
\simeq\frac{3(\varepsilon_\infty-\varepsilon_1)}{\varepsilon_2}.
$$

The filler permittivity must therefore be large compared with the permittivity of the finished mixture. Being large compared with that of the host is a weaker condition.

### Filler of very low permittivity

Now let $\varepsilon_2<\varepsilon_1$, and write $x=\varepsilon/\varepsilon_1$ and $\delta=\varepsilon_2/\varepsilon_1$. The mixing formula becomes

$$
x^{2/3}=(1-f)\,\frac{1-\delta}{1-\delta/x}.
$$

The denominator lies between 0 and 1, so $x^{2/3}\ge(1-f)(1-\delta)$. At fixed $f$, this keeps $x$ away from zero as $\delta\to0$. The ratio $\delta/x=\varepsilon_2/\varepsilon$ then also tends to zero, leaving $x^{2/3}=1-f$, or

$$
\boxed{\;\varepsilon\to\varepsilon_1(1-f)^{3/2}
\qquad(\varepsilon_2\ll\varepsilon)\;}
$$

### The conduction version

Steady ohmic conduction obeys $\nabla\cdot(\sigma\nabla\phi)=0$, with continuous potential and continuous normal current. These are the equations used above with $\sigma$ in place of $\varepsilon$. The mixing formula therefore holds for conductivities under the corresponding premises.

Consider a model metal line of conductivity $\sigma_1$ that contains spherical voids. The voids carry no current, so $\sigma_2=0$. With the conducting fraction $\Phi=1-f$, the second limiting law becomes

$$
\sigma=\sigma_1\Phi^{3/2}.
$$

This is a power law of Archie's form, $\sigma=\sigma_1\Phi^m$, with $m=3/2$.

## 5. Aligned ellipsoids

Let all particles be ellipsoids with parallel axes, and apply the field along one of these axes, called $z$. The depolarisation factor $L$ is defined in vacuum: an ellipsoid with uniform polarisation $P$ along $z$ has the internal field $-LP/\varepsilon_0$. The three factors of an ellipsoid add up to 1. By symmetry a sphere has $L=1/3$, and a long circular cylinder has $L=1/2$ across its axis.

### The changing background

Aligned particles can make the mixture anisotropic, with principal permittivities $\varepsilon_x,\varepsilon_y,\varepsilon_z$. Outside a new particle the potential then obeys

$$
\sum_j\varepsilon_j\frac{\partial^2\phi}{\partial x_j^2}=0 .
$$

Introduce scaled coordinates $x_j'=x_j/\sqrt{\varepsilon_j}$. The outer equation becomes Laplace's equation, as in vacuum. The energy density $\varepsilon_j(\partial\phi/\partial x_j)^2$ shows how the permittivities transform: each is divided by $\varepsilon_j$. In these coordinates, the particle has permittivity $\varepsilon_2/\varepsilon_z$ along $z$, and its semi-axes are $a_j/\sqrt{\varepsilon_j}$.

Let $L$ be the depolarisation factor of this scaled ellipsoid. Its internal field is the applied field minus the depolarising field:

$$
E_{\rm in}=E_0-L\left(\frac{\varepsilon_2}{\varepsilon_z}-1\right)E_{\rm in}.
$$

Both fields scale by the same factor, so their ratio also holds in the original coordinates. Writing $\varepsilon$ for $\varepsilon_z$,

$$
E_{\rm in}=\frac{\varepsilon}{\varepsilon+L(\varepsilon_2-\varepsilon)}E_0 .
$$

For $L=1/3$ this is the result for a sphere.

### Integration at constant $L$

The averaging and replacement steps are unchanged, so

$$
d\varepsilon=\frac{\varepsilon(\varepsilon_2-\varepsilon)}
{\varepsilon+L(\varepsilon_2-\varepsilon)}\,\frac{df}{1-f}.
$$

A simple integral requires $L$ to remain constant. This is the case if the semi-axes of successive portions follow $a_j\propto c_j\sqrt{\varepsilon_j}$ with fixed $c_j$, because the scaled shape then stays the same. Spheres meet this condition with unchanged shape, since their mixture remains isotropic. So do parallel circular cylinders with the field across them, since their mixture remains isotropic in the transverse plane.

With constant $L$, separation gives

$$
\left[\frac{L}{\varepsilon}+\frac{1}{\varepsilon_2-\varepsilon}\right]d\varepsilon
=\frac{df}{1-f},
$$

and integration gives

$$
\boxed{\;
\frac{\varepsilon_2-\varepsilon}{\varepsilon_2-\varepsilon_1}
\left(\frac{\varepsilon_1}{\varepsilon}\right)^{L}=1-f
\;}
$$

The two limits follow as before:

$$
\varepsilon\to\varepsilon_1(1-f)^{-1/L}\quad(\varepsilon_2\to\infty,\ L>0),
$$

$$
\varepsilon\to\varepsilon_1(1-f)^{1/(1-L)}\quad(\varepsilon_2\to0,\ L<1).
$$

| Particle and field direction | $L$ | Exponent of $1-f$, high $\varepsilon_2$ | Exponent of $1-f$, low $\varepsilon_2$ |
|---|---:|---:|---:|
| Sphere | $1/3$ | $-3$ | $3/2$ |
| Circular cylinder, field across axis | $1/2$ | $-2$ | $2$ |

Two further values provide a check. For $L=1$, the formula rearranges to $1/\varepsilon=(1-f)/\varepsilon_1+f/\varepsilon_2$, the rule for layers in series. For $L=0$, it gives $\varepsilon=(1-f)\varepsilon_1+f\varepsilon_2$, the rule for layers in parallel.

## 6. Metal spheres in an insulating host

A metal particle carries free charge on its surface, so premise 2 needs to be replaced. Let the host be a perfect insulator and let the particles be uncharged and separated by host material.

In the static state no current crosses the particle surface. The potential inside a uniform ohmic particle then obeys Laplace's equation with zero normal derivative at the surface. Such a potential is constant, and the internal field vanishes. The value of the metal's conductivity does not enter.

Setting $A=0$ in the continuity condition for the potential gives $B=a^3E_0$. The solution for a dielectric sphere has the same limit as $\varepsilon_2\to\infty$. The outer fields are therefore identical, and so is the charge drawn onto the electrodes.

The interfacial charge can be written down directly. The normal displacement just outside the metal equals the free surface charge density:

$$
s(\theta)=\varepsilon_0\varepsilon\left(E_0+\frac{2B}{a^3}\right)\cos\theta
=3\varepsilon_0\varepsilon E_0\cos\theta .
$$

Its dipole moment is

$$
\int s(\theta)\,a\cos\theta\,dS
=4\pi\varepsilon_0\varepsilon a^3E_0 .
$$

Division by the sphere volume gives $3\varepsilon_0\varepsilon E_0$. This agrees with the limit of $\varepsilon_0(\varepsilon_2-\varepsilon)E_{\rm in}$ in the averaging step. The differential equation becomes

$$
\frac{d\varepsilon}{\varepsilon}=3\,\frac{df}{1-f},
$$

with the solution $\varepsilon=\varepsilon_1(1-f)^{-3}$.

## 7. Illustration: aluminium powder in a polymer layer

Consider a model capacitor layer in a chip package, made of aluminium powder in an insulating polymer. The particles are spheres that satisfy the premises on size, spacing and charge. The layer is much thicker than the largest particle. The host permittivity is assumed to be $\varepsilon_1=$ 2.2, and the metal fraction is $f=$ 0.3. The result is

$$
\varepsilon=\varepsilon_1(1-f)^{-3},
$$

which gives $\varepsilon=$ 6.41. The filler multiplies the host permittivity by 2.92.

The effect of adding the powder in portions can be followed explicitly. Use $n$ portions, each occupying the same share $\varphi_n$ when it is added. Every portion multiplies the remaining host fraction by $1-\varphi_n$, so

$$
(1-\varphi_n)^n=1-f,\qquad
\varphi_n=1-(1-f)^{1/n}.
$$

Applying the first-order rule for metal spheres $n$ times gives

$$
\varepsilon^{(n)}=\varepsilon_1(1+3\varphi_n)^n .
$$

| Number of portions $n$ | $\varepsilon^{(n)}$ |
|---:|---:|
| 1 | 4.18 |
| 3 | 5.25 |
| 10 | 5.98 |
| 100 | 6.37 |
| $n\to\infty$ | 6.41 |

The last row follows because $n\varphi_n\to-\ln(1-f)$, so that $(1+3\varphi_n)^n\to(1-f)^{-3}$. A single application of the dilute rule gives a smaller permittivity, since it leaves out the polarisation of the mixture around later particles.

Now apply 10 V across a layer of thickness $d=$ 0.1 mm. Gauss's law gives the electrode charge per area, and division by the elementary charge $q$ gives the number density

$$
N=\frac{\varepsilon_0\varepsilon U}{q\,d}.
$$

Its value is 3.54 × 10⁹ cm$^{-2}$ for the filled layer and 1.22 × 10⁹ cm$^{-2}$ for the unfilled host.

For design, the power law can be inverted to $f=1-(\varepsilon_1/\varepsilon)^{1/3}$. Doubling the host permittivity in this model requires a metal fraction of $1-2^{-1/3}$, or 20.6 percent by volume, whatever the value of $\varepsilon_1$.